Balanced lateral field in a depleted film above a grounded substrate

**Result**

An n-type film of thickness t, permittivity ε and uniform donor density N lies on an insulator of thickness tᵢ and permittivity εᵢ. The substrate below is grounded. One electrode, at x = 0, is grounded; the other, at x = L, is at the positive potential V. Let φ(x) be the potential averaged over the film depth, and let G = dφ/dx. The mean lateral field is −G, so G is its magnitude whenever φ rises with x. Define

λ² = t²/3 + (ε/εᵢ) t tᵢ,  V₀ = qNλ²/ε.

In the depth-averaged model derived below, the fields at the two ends are equal if and only if

V = 2V₀ = 2qNλ²/ε,

and the field is then

G(x) = (V₀/λ) cosh[(x − L/2)/λ] / sinh[L/(2λ)].

Both peaks equal (V₀/λ) coth[L/(2λ)]. These statements concern the depth-averaged field. The field along the top surface and the field near an electrode corner differ from it, by amounts given below for an example.

**Assumptions and averaging over depth**

The film is free of mobile charge, so its charge density is +qN. No flux leaves its top face. The electrodes are equipotentials that fill the whole film depth, and the substrate is a good conductor. V is the electrostatic potential difference, which includes any built-in voltage.

Let y be the depth below the top face and ψ(x,y) the potential in the film. Poisson's equation is

∂²ψ/∂x² + ∂²ψ/∂y² = −qN/ε.

Average it over 0 < y < t. The second term becomes (1/t)[∂ψ/∂y at y = t minus ∂ψ/∂y at y = 0], and the value at y = 0 vanishes because no flux crosses the top. With

F = −(1/t) ∂ψ/∂y at y = t,

the average is

φ″ − F = −qN/ε.

F measures the flux lost downwards. If the insulator field is taken as vertical and uniform at each x, it equals ψ_b/tᵢ, where ψ_b is the potential at the film bottom. The downward displacement is continuous there, so

ε t F = εᵢ ψ_b/tᵢ.

To relate ψ_b to φ, take a parabolic depth profile with zero slope at the top and slope −tF at the bottom:

ψ = ψ_s − F y²/2.

Since y² has mean t²/3, this gives

φ = ψ_s − F t²/6,
ψ_b = ψ_s − F t²/2 = φ − F t²/3.

Insert ψ_b in the continuity condition, written as (ε/εᵢ) t tᵢ F = ψ_b:

[(ε/εᵢ) t tᵢ + t²/3] F = φ, that is, F = φ/λ².

The averaged equation is therefore

φ″ − φ/λ² = −qN/ε = −V₀/λ²,  φ(0) = 0, φ(L) = V.

V₀ has a direct meaning. Far from both ends of a long film φ″ vanishes and φ = V₀. All the charge qNt then sends its flux into the insulator, so ψ_b = qN t tᵢ/εᵢ, and the film adds a mean potential qNt²/(3ε). Their sum is V₀. The parabola is the true profile in this case. The balanced voltage is thus twice the mean potential that the film would take far from its electrodes.

**How good the decay length is**

A departure from the long-film solution has the form Z(y)X(x), with X″ = k²X and Z″ = −k²Z. Zero slope at the top makes Z = cos(ky). With the same local insulator field as before, the condition at the bottom is

kt tan(kt) = εᵢt/(εtᵢ) ≡ b.

For small b, tan(kt) ≈ kt + (kt)³/3 gives (kt)²[1 + (kt)²/3] ≈ b. Hence

1/k² ≈ (t²/b)[1 + (kt)²/3] ≈ t²/b + t²/3 = λ²,

where (kt)² ≈ b was used in the correction. The parabola therefore gives the right decay length to this order.

If the insulator field may also spread sideways, the insulator solution is proportional to sin[k(t + tᵢ − y)], which vanishes at the substrate. Matching potential and displacement at the interface gives

tan(kt) tan(ktᵢ) = εᵢ/ε.

This is the better measure of the decay length when tᵢ is not small compared with λ.

**Solving for the end fields**

Put u = φ − V₀. Then u″ = u/λ², u(0) = −V₀ and u(L) = V − V₀. With c = cosh(L/λ) and s = sinh(L/λ), the solution is

u = −V₀ cosh(x/λ) + B sinh(x/λ),  B = (V − V₀ + V₀c)/s.

At the grounded end the slope is B/λ:

G(0) = [V + V₀(c − 1)]/(λs).

At the positive end it is (−V₀s + Bc)/λ. Over the common denominator λs, the numerator is −V₀s² + (V − V₀)c + V₀c². Since c² − s² = 1,

G(L) = [Vc − V₀(c − 1)]/(λs).

Write h = L/(2λ). The half-angle identities (c − 1)/s = tanh h and (c + 1)/s = coth h give the difference and the sum:

G(L) − G(0) = (V − 2V₀) tanh h/λ,
G(L) + G(0) = V coth h/λ.

Since tanh h is positive, the difference vanishes if and only if V = 2V₀.

At that voltage B = V₀(1 + c)/s = V₀ coth h, and so

G = (V₀/λ)[coth h cosh(x/λ) − sinh(x/λ)]
 = (V₀/λ)[cosh h cosh(x/λ) − sinh h sinh(x/λ)]/sinh h
 = (V₀/λ) cosh(x/λ − h)/sinh h.

This is the stated field. Its integral from 0 to L is V₀ · 2 sinh h/sinh h = 2V₀, as it must be.

**The doping that gives the least mean end field**

The sum of the end fields does not contain N. At fixed V and fixed geometry, doping moves field from one end to the other:

larger end field = [V coth h + |V − 2V₀| tanh h]/(2λ).

It is least at V₀ = V/2, that is, for

N = εV/(2qλ²).

With too much doping the grounded end carries the larger field; with too little, the positive end does. This optimum concerns the depth-averaged field only; the local field near an electrode corner can be least at a different doping, as the example shows below.

If the mean lateral field is limited to a value E_m, the largest voltage at optimum doping is

V_max = 2λE_m tanh[L/(2λ)].

For L much larger than λ this tends to 2λE_m, and extra length gains almost nothing. For L much smaller than λ it tends to E_mL, and the field is nearly uniform. The expansion h coth h ≈ 1 + h²/3 gives the first correction at balance:

peak ≈ (V/L)[1 + L²/(12λ²)].

**When the film is depleted**

Electrons can collect where the potential reaches that of the positive electrode. The mean model therefore needs φ ≤ V, which holds if G ≥ 0 throughout. G obeys G″ = G/λ². A negative interior minimum would need G″ ≥ 0 there, while the equation makes G″ negative. It is thus enough to check the ends. G(0) is positive, and G(L) ≥ 0 requires

V ≥ V₀(1 − 1/c).

The balanced voltage 2V₀ satisfies this. The condition concerns the mean potential only. The top surface lies at a higher potential, so depleting the whole depth needs a larger V. At a lower V than this limit the model would place a potential above V inside the film; electrons then remain, and the formulas do not apply. Where G ≥ 0, the relation G″ = G/λ² also makes G convex, so its largest value lies at an end.

**Interface charge and substrate offset**

Let a sheet charge σ per unit area lie between film and insulator, and let the substrate be at potential V_g. The displacement condition becomes

εᵢ(ψ_b − V_g)/tᵢ − εtF = σ.

Multiply by tᵢ/εᵢ and use ψ_b = φ − Ft²/3:

λ²F = φ − V_g − σtᵢ/εᵢ.

Every V₀ in the solution is replaced by V₀ + V_g + σtᵢ/εᵢ, and the balance condition becomes

V = 2(V₀ + V_g + σtᵢ/εᵢ).

For the sheet charge alone (N = 0, V_g = 0) this condition holds in two dimensions as well, if the insulator continues under long electrodes and no flux leaves the top. To see this, set V = 2σtᵢ/εᵢ and add to ψ(x,y) its mirror image ψ(L − x,y). The sum has sheet charge 2σ and both electrodes at V. A film at the uniform potential V, with a linear drop across the insulator, meets all these conditions, because εᵢV/tᵢ = 2σ. The solution is unique, so the sum is uniform in the film. Its x-derivative is zero, which makes the end fields equal at every depth.

Volume doping does not allow this argument. The mirrored sum would need a vertical potential drop in the film, whereas the electrodes are equipotentials. This is why 2V₀ is approximate in two dimensions.

**Worked example**

The example is a lateral Schottky diode in a thin β-Ga₂O₃ membrane on SiO₂ over a conducting substrate. The Schottky contact is the grounded end. The parameters, chosen for illustration, are t = tᵢ = 150 nm, L = 1500 nm, N = 2×10¹⁷ cm⁻³, and relative permittivities 10 and 3.9. Then

λ² = 150²/3 + (10/3.9)(150)(150) = 7500 + 57 692 = 65 192 nm², λ = 255.3 nm.

With ε = 8.854×10⁻¹³ F/cm, qN/ε = 3.62×10¹⁰ V/cm². Multiplying by λ² = 6.519×10⁻¹⁰ cm² gives

V₀ = 23.6 V, 2V₀ = 47.2 V.

The peak is V₀/λ = 0.924 MV/cm times coth(2.94) = 1.006, or 0.929 MV/cm (92.9 V/µm). The centre field is 0.098 MV/cm. A uniform field would be 0.315 MV/cm; with L nearly six times λ, the film is far from that limit. In the mean model depletion needs 23.5 V. In two dimensions the top surface near the positive electrode is the last part to deplete, and the whole film is depleted only above about 32 V, two thirds of the balanced voltage, when no flux leaves the top; with air above the film this becomes about 30 V.

With the doping held fixed, the end fields respond very differently to V. At 0.7 times the balanced voltage they are 0.926 MV/cm at x = 0 and 0.375 MV/cm at x = L; at 1.3 times they are 0.932 and 1.484 MV/cm. The formulas give the reason: dG(0)/dV = 1/(λs) is exponentially small for a long film, while dG(L)/dV = c/(λs) is close to 1/λ. At 47.2 V with 20% more doping, the values are 1.11 and 0.75 MV/cm, so the larger peak has risen by 20%.

**What the averaging leaves out**

A two-dimensional Poisson solution, with the insulator continued 450 nm under each electrode, measures the error of the reduction. On a uniform mesh of 3.75 nm its depth-averaged end fields balance at 47.9 V, and at V = 2V₀ they are 0.925 and 0.899 MV/cm. Such a mesh does not resolve the electrode corners. Refining it there moves the balance to between 47.6 and 47.7 V, 1% above 2V₀, and the end fields to 0.929 and 0.911 MV/cm, within about 2% of the formula. The potential nowhere in the film exceeds V. The decay length for sideways spreading in both layers is 268.7 nm, 5% above λ.

In a second case the layers are much thinner than λ. It keeps t = tᵢ = 150 nm but uses an artificial insulator permittivity of 0.25 and L = 4800 nm, so that t/λ = 0.157. The two-dimensional balance voltage is then within 0.1% of 2V₀, and the mean peaks are within about 0.1% of the formula.

The top surface behaves differently. In the example at V = 2V₀, its lateral fields are 0.956 MV/cm at x = 0 and 0.464 MV/cm at x = L. They balance only near 64 V, 35% above 2V₀. An equation for the surface potential does not cure this. Since ψ_s = φ + Ft²/6 = (λ² + t²/6)F, such an equation has t²/2 in place of t²/3 and would predict 49.9 V. The surface fields quoted here assume that no flux leaves the top. With air above the film, the surface field also rises close to the electrode edges: at V = 2V₀ and 1 nm from the electrodes it is 1.16 MV/cm at the grounded end and 0.65 MV/cm at the positive end. A measurement or simulation of the surface field should therefore not be used to judge whether the mean field is balanced.

The field missing from the surface at the positive end is found lower down. At a point 15 nm from the lower corner of that electrode along each axis, the total field is about 1.5 MV/cm, 1.6 times the mean peak. With 40% more doping at the same voltage, the field at this point falls to about 1.2 MV/cm, while the mean field at the grounded end rises to about 1.3 MV/cm. The doping that balances the mean field is thus not the one that minimises the field near this corner. Closer to the corner, the field rises further. Near a sharp corner the potential measured from the electrode varies as r^ν, where r is the distance from the corner. It is proportional to sin(νθ) in the film, which fills a right angle, and to sin(νθ′) in the insulator, which fills a straight angle; both angles are measured from the metal. Matching potential and displacement at the interface gives

ε cot(νπ/2) = −εᵢ cot(νπ), hence tan²(νπ/2) = 1 + 2ε/εᵢ.

The right side is finite, so ν < 1, and the field grows as r^(ν−1). A real corner is rounded, and its radius sets the maximum. The mean-field formula cannot supply a breakdown voltage that is set by this corner.

**Comparison with real devices**

In a real device the oxide may be thicker than here and the doping higher; both raise V₀. The contacts may also lie on top of the film instead of filling its depth. That changes the end conditions, and its effect is not evaluated here. Interface charge is another departure. A positive charge of 5×10¹¹ cm⁻², taken for illustration, raises the balanced voltage by 7.0 V, or 15%. A substrate offset moves it by 2 V per volt.

Three further changes are smaller than the shift from that charge. Air above the film lowers the two-dimensional balance voltage by about 0.2 V, from 47.65 to 47.45 V on a mesh refined at the corners. A film permittivity of 12 gives 2V₀ = 46.3 V; the change is small because ε enters 2V₀ only through the term 2qNt²/(3ε). For an assumed Schottky barrier of 1.2 eV and electron mass of 0.28 mₑ, the built-in voltage is 1.1 V, so balance occurs at an applied reverse bias of about 46 V if the substrate has the same work function as the Schottky metal. Any difference between the two acts as a substrate offset.

The mean peak is 12% of a rough film breakdown field of 8 MV/cm. The insulator field well under the positive electrode is 47.2 V/150 nm = 3.15 MV/cm, against a rough 10 MV/cm for SiO₂. At balance the ratio of insulator field to film peak is close to 2λ/tᵢ for a long film, whatever the doping. If N and V are raised together in this geometry, the insulator reaches 10 MV/cm when the mean film peak is only about 3 MV/cm. By these two measures the insulator gives way first; the corner field needs its own calculation.

Leakage through the Schottky contact was estimated for a uniform field equal to the mean peak, with image-force lowering of 0.12 eV and semiclassical (WKB) tunnelling. At 300 K it is about 3×10⁻¹⁰ A/cm², some 150 times the value without tunnelling. At 450 K it is about 3×10⁻⁵ A/cm². The image force was computed with the static permittivity of 10. An optical value near 3.6 would give a lowering of 0.19 eV and raise the current about fivefold at 300 K and fourfold at 450 K. Defects are left out, and so are the parts of the contact where the field exceeds the mean peak (slightly near the top face, strongly within about 5 nm of the lower corner), so these values are not upper bounds.

Table of computed values

```
Film thickness t: 150 nm
Insulator thickness t_i: 150 nm
Electrode spacing L: 1500 nm
Donor density N: 2e+17 cm^-3
Relative permittivity, film: 10
Relative permittivity, insulator: 3.9
Decay length lambda: 255.3 nm
Decay length, exact film mode, local insulator: 255.7 nm
Decay length, exact mode of both layers: 268.7 nm
Long-film mean potential V0: 23.59 V
Balanced voltage 2 V0: 47.19 V
Balanced voltage, numerical root: 47.19 V
Lateral full-depletion voltage: 23.46 V
Peak field at balance: 0.9292 MV/cm
Centre field at balance: 0.09823 MV/cm
Uniform field 2 V0/L: 0.3146 MV/cm
At 0.7 x 2V0, fields at 0 and L: 0.9261, 0.3748 MV/cm
At 1.3 x 2V0, fields at 0 and L: 0.9324, 1.4837 MV/cm
At 2V0 with N up 20%, fields at 0 and L: 1.1130, 0.7455 MV/cm
Doping factor with least maximum field: 1.0000
2D balance voltage, depth-mean field: 47.87 V
2D balance voltage, top-surface field: 63.88 V
Mesh change of 2D mean balance: 0.24 %
2D mean fields at 0 and L, V=2V0: 0.925, 0.899 MV/cm
2D surface fields at 0 and L, V=2V0: 0.956, 0.464 MV/cm
2D field near lower drain corner (15 nm, 15 nm): 1.510 MV/cm
Thin-layer test, t/lambda: 0.157
Thin-layer test, 2D balance / (2 V0): 1.0004
Thin-layer test, 2D peaks / formula at 0 and L: 0.9997, 0.9989
2D mean balance without air, same mesh: 47.98 V
2D mean balance with air: 47.76 V
2D mean fields with air at 0 and L, V=2V0: 0.935, 0.913 MV/cm
Assumed positive interface charge: 5e+11 cm^-2
Balance shift from interface charge: 6.96 V
Balanced voltage if film permittivity is 12: 46.28 V
Assumed Schottky barrier: 1.2 eV
Assumed electron mass: 0.28 m_e
Built-in voltage at 300 K: 1.124 V
Applied reverse bias at balance: 46.06 V
Insulator field below drain: 3.146 MV/cm
Assumed rough insulator breakdown field: 10 MV/cm
Assumed rough film breakdown field: 8 MV/cm
Peak field / film breakdown field: 0.1162
Image-force barrier lowering: 0.1157 eV
Thermionic leakage with lowering, 300 K: 1.84e-12 A/cm^2
Leakage including tunnelling, 300 K: 2.79e-10 A/cm^2
Leakage including tunnelling, 450 K: 3.24e-05 A/cm^2
```
